**Névot-Croce and Debye-Waller factors tested on graded and corrugated interfaces**

Averaging the matching coefficients at common lower amplitudes gives $r=r_F e^{-2k_0k_1\sigma^2}$, while averaging the local reflection at fixed incident amplitude gives $r_F e^{-2k_0^2\sigma^2}$. Here $r_F$ is the Fresnel amplitude, $k_0$ and $k_1$ are the normal wavenumbers above and below the interface, and $\sigma$ is the rms height. The program asserts both averages by solving the matching conditions numerically at quadrature heights. It integrates the wave equation through an error-function profile and asserts that the amplitude error is of third order in $\sigma$ for Névot-Croce and of second order for Debye-Waller. It also solves a sinusoidally corrugated surface with nine diffraction orders, and asserts flux balance, the second-order formula and its short-period and long-period limits. For an SiO2 surface with $\sigma=1.5$ nm at 8.05 keV, the output gives reflectances at the critical angle of 0.702 (Névot-Croce), 0.579 (Debye-Waller) and 0.703 (graded profile). The remaining lines size the finite correlation length, angular spread, polarization and beam footprint at the critical angle. The second-order factors printed for correlation lengths of 0.01 and 0.1 µm overstate the roughness loss, because the expansion in height needs a correlation length well above $2k\sigma^2\approx0.18$ µm, where $k$ is the vacuum wavenumber.

## Program and output

```python
# Result under test: for an interface with Gaussian heights (rms sigma),
# averaging the matching coefficients at common lower amplitudes gives
#   r = rF * exp(-2*k0*k1*sigma^2)      (Nevot-Croce, NC),
# while averaging the local reflection at fixed incident amplitude gives
#   r = rF * exp(-2*k0^2*sigma^2)       (Debye-Waller, DW).
# k0, k1: normal wavenumbers above and below; k1^2 = k0^2 - kc2.
# rF: Fresnel amplitude of the flat interface. z points into the material.
# NC belongs to short, DW to long lateral correlation of the heights.
# Lengths are in nm, wavenumbers in 1/nm, s polarization throughout.
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.special import ndtr


def root(x):
    """Square root with non-negative imaginary part."""
    s = np.sqrt(np.asarray(x) + 0j)
    return np.where(s.imag < 0, -s, s)


def inner(k0, kc2):
    return complex(root(k0**2 - kc2))


def fresnel(k0, kc2):
    k1 = inner(k0, kc2)
    return (k0 - k1) / (k0 + k1)


def nevot_croce(k0, kc2, sigma):
    return fresnel(k0, kc2) * np.exp(-2 * k0 * inner(k0, kc2) * sigma**2)


def debye_waller(k0, kc2, sigma):
    return fresnel(k0, kc2) * np.exp(-2 * k0**2 * sigma**2)


def graded(k0, kc2, sigma):
    """r and t of the laterally averaged profile, by integrating the ODE."""
    k1, edge = inner(k0, kc2), 9 * sigma

    def rhs(z, y):
        return [y[1], -(k0**2 - kc2 * ndtr(z / sigma)) * y[0]]

    start = np.exp(1j * k1 * edge)
    sol = solve_ivp(rhs, (edge, -edge), np.array([start, 1j * k1 * start]),
                    method="DOP853", rtol=1e-11, atol=1e-13,
                    max_step=sigma / 2)
    f, g = sol.y[0, -1], sol.y[1, -1]
    a = 0.5 * (f + g / (1j * k0)) * np.exp(1j * k0 * edge)
    b = 0.5 * (f - g / (1j * k0)) * np.exp(-1j * k0 * edge)
    return b / a, 1 / a


def corrugated(k, k0, kc2, sigma, period, top=4):
    """Specular r and total outgoing flux of a sinusoidal surface."""
    n = np.arange(-top, top + 1)
    along = np.sqrt(k**2 - k0**2) + n * 2 * np.pi / period
    a, b = root(k**2 - along**2), root(k**2 - kc2 - along**2)
    phase = 2 * np.pi * np.arange(n.size)[:, None] / n.size
    h = np.sqrt(2) * sigma * np.cos(phase)
    up = np.exp(1j * (n * phase - a * h))
    down = np.exp(1j * (n * phase + b * h))
    inc = np.exp(1j * k0 * h[:, 0])
    matrix = np.block([[up, -down], [-a * up, -b * down]])
    x = np.linalg.solve(matrix, -np.concatenate([inc, k0 * inc]))
    refl, trans = x[:n.size], x[n.size:]
    flux = np.sum(abs(refl)**2 * a.real + abs(trans)**2 * b.real) / k0
    return refl[top], flux


def bracket(k, k0, kc2, q, weight):
    """k1 + <k0(q) - k1(q)> over a normalized roughness spectrum."""
    along = np.sqrt(k**2 - k0**2) + q
    diff = root(k**2 - along**2) - root(k**2 - kc2 - along**2)
    return inner(k0, kc2) + np.sum(weight * diff)


# Example inputs: rough typical values for an SiO2 dielectric surface
wavelength, density, beta, sigma = 0.154, 2.2, 1e-7, 1.5
electrons, molar_mass = 30, 60.08
k = 2 * np.pi / wavelength
r_e = const.physical_constants["classical electron radius"][0] * 1e9
n_e = density / molar_mass * const.N_A * electrons * 1e-21
delta = r_e * wavelength**2 * n_e / (2 * np.pi)
kc2 = k**2 * complex(2 * delta, -2 * beta)
kc = k * np.sqrt(2 * delta)
theta_c = np.arcsin(kc / k)

# Averages over heights, each height matched numerically
nodes, weights = np.polynomial.hermite.hermgauss(60)
weights = weights / np.sqrt(np.pi)
for k0 in (0.7 * kc, kc, 1.4 * kc, 4 * kc):
    k1 = inner(k0, kc2)
    mean_matrix, mean_local = np.zeros((2, 2), complex), 0j
    for x, w in zip(nodes, weights):
        h = np.sqrt(2) * sigma * x
        e0, e1 = np.exp(1j * k0 * h), np.exp(1j * k1 * h)
        upper = np.array([[e0, 1 / e0], [k0 * e0, -k0 / e0]])
        lower = np.array([[e1, 1 / e1], [k1 * e1, -k1 / e1]])
        mean_matrix += w * np.linalg.solve(upper, lower)
        local = np.array([[1 / e0, -e1], [-k0 / e0, -k1 * e1]])
        mean_local += w * np.linalg.solve(local, [-e0, -k0 * e0])[0]
    r_avg = mean_matrix[1, 0] / mean_matrix[0, 0]
    t_avg = 1 / mean_matrix[0, 0]
    t_nc = 2 * k0 / (k0 + k1) * np.exp((k0 - k1)**2 * sigma**2 / 2)
    assert abs(r_avg / nevot_croce(k0, kc2, sigma) - 1) < 1e-9
    assert abs(t_avg / t_nc - 1) < 1e-9
    assert abs(mean_local / debye_waller(k0, kc2, sigma) - 1) < 1e-9

# Order of the error against the graded profile (units with kc = 1)
orders = []
for k0 in (0.7, 1.3):
    err = []
    for s in (0.04, 0.02):
        r, t = graded(k0, 1.0, s)
        k1 = inner(k0, 1.0)
        t_nc = 2 * k0 / (k0 + k1) * np.exp((k0 - k1)**2 * s**2 / 2)
        err.append([abs(r - nevot_croce(k0, 1.0, s)),
                    abs(r - debye_waller(k0, 1.0, s)), abs(t - t_nc)])
    slope = np.log2(np.array(err[0]) / np.array(err[1]))
    assert abs(slope[0] - 3) < 0.25 and abs(slope[1] - 2) < 0.25
    assert slope[2] > 2.7
    orders.append(slope)

# Corrugated surface: which factor holds depends on the lateral period
small = 0.1
grating_rows = []
for ratio in (0.8, 1.2):
    k0 = ratio * kc
    k1 = inner(k0, kc**2)
    for period in (20.0, 1e4, 4e5):
        r, flux = corrugated(k, k0, kc**2, small, period)
        seen = (1 - r / fresnel(k0, kc**2)) / (2 * k0**2 * small**2)
        q = 2 * np.pi / period * np.array([-1, 1])
        theory = bracket(k, k0, kc**2, q, np.array([0.5, 0.5])) / k0
        assert abs(seen - theory) < 0.01
        assert abs(flux - 1) < 1e-6
        if period == 20.0:
            assert abs(seen - k1 / k0) < 0.03
        if period == 4e5:
            assert abs(seen - 1) < 0.03
        grating_rows.append((ratio, period, seen.real, (k1 / k0).real))

# Shape of the NC/DW reflectance ratio without absorption
x = sp.symbols("x", positive=True)
assert sp.limit(4 * x * (x - sp.sqrt(x**2 - 1)), x, sp.oo) == 2
grid = np.linspace(0.2, 5, 4801)
gap = np.array([abs(nevot_croce(g * kc, kc**2, sigma)
                    / debye_waller(g * kc, kc**2, sigma))**2 for g in grid])
assert abs(grid[np.argmax(gap)] - 1) < 2e-3
assert abs(gap.max() - np.exp(4 * kc**2 * sigma**2)) < 1e-3
assert abs(abs(nevot_croce(0.8 * kc, kc**2, sigma)) - 1) < 1e-12

energy = const.h * const.c / (const.e * wavelength * 1e-9) / 1e3
print(f"wavelength = {wavelength} nm, photon energy = {energy:.2f} keV")
print(f"density = {density} g/cm3, electron density = {n_e:.1f} /nm3")
print(f"delta = {delta:.3e}, beta = {beta:.1e}")
print(f"rms roughness sigma = {sigma} nm")
print(f"k = {k:.3f} 1/nm, kc = {kc:.4f} 1/nm, kc*sigma = {kc*sigma:.4f}")
print(f"critical angle = {np.degrees(theta_c):.4f} deg")
print(f"crossover length near the critical angle 2k/kc^2 = {2*k/kc**2/1e3:.2f} um")
print("No absorption, reflectance ratio NC/DW:")
print(f"  at critical angle = {gap.max():.4f}")
print(f"  large-angle limit = {np.exp(2*kc**2*sigma**2):.4f}")
print(f"  DW reflectance factor at kc = {np.exp(-4*kc**2*sigma**2):.4f}")

print("Reflectances with absorption (angle in critical angles):")
print("  angle  Fresnel      NC        DW        graded")
apparent = []
for ratio in (0.8, 1.0, 1.1, 1.5, 3.0):
    k0 = k * np.sin(ratio * theta_c)
    flat = abs(fresnel(k0, kc2))**2
    nc = abs(nevot_croce(k0, kc2, sigma))**2
    dw = abs(debye_waller(k0, kc2, sigma))**2
    gr = abs(graded(k0, kc2, sigma)[0])**2
    if ratio <= 1.5:
        assert abs(nc - gr) < 0.5 * abs(dw - gr)
    print(f"  {ratio:.1f}   {flat:.4e} {nc:.4e} {dw:.4e} {gr:.4e}")
    if ratio > 1:
        fitted = np.sqrt(np.log(flat / gr) / (4 * k0**2))
        formula = sigma * np.sqrt(inner(k0, kc2).real / k0)
        if ratio <= 1.5:
            assert abs(fitted / formula - 1) < 0.1
        apparent.append((ratio, fitted, formula))
print("Apparent roughness if DW is fitted (nm): graded data, formula")
for ratio, fitted, formula in apparent:
    print(f"  angle {ratio:.1f}: {fitted:.3f}, {formula:.3f}")

print("Error order in sigma vs graded profile: NC r, DW r, NC t")
for k0, s in zip((0.7, 1.3), orders):
    print(f"  k0/kc = {k0}: {s[0]:.2f}, {s[1]:.2f}, {s[2]:.2f}")
print(f"Corrugated surface, rms {small} nm, no absorption:")
print("  loss in units of DW loss; NC value for comparison")
for ratio, period, seen, nc_value in grating_rows:
    print(f"  k0/kc {ratio}, period {period/1e3:g} um: "
          f"{seen:.4f}, NC {nc_value:.4f}")

# Effects left out of the NC factor, at the critical angle
print("Neglected effects at the critical angle:")
k0 = k * np.sin(theta_c)
u = np.linspace(-8, 8, 400001)
normal = np.exp(-u**2 / 2)
normal /= normal.sum()
nc_factor = np.exp(-4 * k0 * sigma**2 * inner(k0, kc2).real)
print(f"  NC reflectance factor = {nc_factor:.4f}")
print("  second-order factor for Gaussian correlation length:")
for xi in (10.0, 100.0, 1e3, 1e4, 1e5):
    value = bracket(k, k0, kc2, u / xi, normal).real
    print(f"    {xi/1e3:g} um: {np.exp(-4*k0*sigma**2*value):.4f}")
spread = 0.003
angles = theta_c + np.radians(spread) * np.linspace(-5, 5, 1001)
w = np.exp(-np.linspace(-5, 5, 1001)**2 / 2)
curve = [abs(nevot_croce(k * np.sin(a), kc2, sigma))**2 for a in angles]
sharp = abs(nevot_croce(k0, kc2, sigma))**2
print(f"  NC reflectance, parallel beam = {sharp:.4f}")
print(f"  with {spread} deg rms spread = {np.sum(w*curve)/w.sum():.4f}")
n2, k1 = 1 - kc2 / k**2, inner(k0, kc2)
r_p = (n2 * k0 - k1) / (n2 * k0 + k1)
change = abs(r_p)**2 / abs(fresnel(k0, kc2))**2 - 1
print(f"  p versus s, relative reflectance change = {change:.1e}")
beam, sample = 0.1, 20.0
caught = min(1.0, sample * np.sin(theta_c) / beam)
print(f"  beam {beam} mm, sample {sample:.0f} mm: caught = {caught:.3f}")
print("checks complete")
```

Output:

```
wavelength = 0.154 nm, photon energy = 8.05 keV
density = 2.2 g/cm3, electron density = 661.6 /nm3
delta = 7.037e-06, beta = 1.0e-07
rms roughness sigma = 1.5 nm
k = 40.800 1/nm, kc = 0.1531 1/nm, kc*sigma = 0.2296
critical angle = 0.2149 deg
crossover length near the critical angle 2k/kc^2 = 3.48 um
No absorption, reflectance ratio NC/DW:
  at critical angle = 1.2347
  large-angle limit = 1.1112
  DW reflectance factor at kc = 0.8099
Reflectances with absorption (angle in critical angles):
  angle  Fresnel      NC        DW        graded
  0.8   9.6282e-01 9.6090e-01 8.4129e-01 9.6110e-01
  1.0   7.1493e-01 7.0233e-01 5.7902e-01 7.0252e-01
  1.1   1.6949e-01 1.5240e-01 1.3133e-01 1.5245e-01
  1.5   2.1290e-02 1.4949e-02 1.3248e-02 1.4958e-02
  3.0   8.6679e-04 1.4487e-04 1.2997e-04 1.4515e-04
Apparent roughness if DW is fitted (nm): graded data, formula
  angle 1.1: 0.967, 0.968
  angle 1.5: 1.294, 1.295
  angle 3.0: 1.456, 1.456
Error order in sigma vs graded profile: NC r, DW r, NC t
  k0/kc = 0.7: 3.00, 1.99, 2.99
  k0/kc = 1.3: 3.00, 2.00, 3.00
Corrugated surface, rms 0.1 nm, no absorption:
  loss in units of DW loss; NC value for comparison
  k0/kc 0.8, period 0.02 um: 0.0088, NC 0.0000
  k0/kc 0.8, period 10 um: 0.2060, NC 0.0000
  k0/kc 0.8, period 400 um: 0.9990, NC 0.0000
  k0/kc 1.2, period 0.02 um: 0.5583, NC 0.5528
  k0/kc 1.2, period 10 um: 0.6708, NC 0.5528
  k0/kc 1.2, period 400 um: 1.0007, NC 0.5528
Neglected effects at the critical angle:
  NC reflectance factor = 0.9824
  second-order factor for Gaussian correlation length:
    0.01 um: 0.9777
    0.1 um: 0.9675
    1 um: 0.9337
    10 um: 0.8424
    100 um: 0.8138
  NC reflectance, parallel beam = 0.7023
  with 0.003 deg rms spread = 0.6737
  p versus s, relative reflectance change = -4.7e-06
  beam 0.1 mm, sample 20 mm: caught = 0.750
checks complete
```
